Perfect transmission at an upward potential step with a lighter mass beyond

**Question**

An electron moving in the +x direction meets an abrupt upward step in a semiconductor heterostructure. On the left the band edge is at 0 and the effective mass is m₁. On the right the band edge is at V₀ > 0 and the mass is m₂, which is smaller than m₁. I have to find the energy at which nothing is reflected at normal incidence.

I matched ψ and dψ/dx as for a free electron. The reflection then vanishes when k₁ = k₂, which means

m₁E = m₂(E − V₀).

This has no solution: the right side has both the smaller mass and the smaller kinetic energy. The exercise says to use "BenDaniel-Duke matching", and claims that the energy exists. What changes, and why should a step become transparent at one particular energy? For numbers I was given m₁ = 0.080 m₀, m₂ = 0.045 m₀ and V₀ = 0.15 eV, where m₀ is the free-electron mass.

**Answer**

Your wave numbers are right, but the derivative condition is wrong when the mass changes. With the BenDaniel-Duke condition, it is the velocities that must agree, not the wave numbers. A lighter mass can make up for the kinetic energy lost at the step.

**The matching conditions**

I take parabolic, isotropic bands, flat on both sides of an abrupt interface at x = 0, and no scattering. The envelope function obeys

−(ħ²/2) d/dx[(1/m(x)) dψ/dx] + V(x)ψ = Eψ.

The mass stands between the two derivatives, which keeps the Hamiltonian Hermitian when m depends on x. This ordering is a modelling choice, the one your exercise names; Hermiticity alone does not single it out. If a factor 1/√m is placed on each side of d²/dx² instead, current is also conserved, but zero reflection then requires k₁ = k₂, which this step never allows. Orderings between these two can have a perfect point at another energy. The value found below therefore belongs to the BenDaniel-Duke ordering. Integrate this equation from −η to +η:

−(ħ²/2){[(1/m)dψ/dx] at +η − [(1/m)dψ/dx] at −η} = ∫ (E − V)ψ dx.

The integrand on the right is finite, so the integral vanishes as η → 0. Hence (1/m)dψ/dx is continuous. The function ψ must be continuous too, since a jump would make dψ/dx infinite at the interface. These are the BenDaniel-Duke conditions:

ψ(0⁻) = ψ(0⁺),

(1/m₁)ψ′(0⁻) = (1/m₂)ψ′(0⁺).

They make the current j = (ħ/m) Im(ψ*ψ′) continuous, because j contains just these two quantities.

**Reflection and transmission**

For E > V₀ the wave numbers and velocities are

k₁ = √(2m₁E)/ħ,  k₂ = √(2m₂(E − V₀))/ħ,

v₁ = ħk₁/m₁ = √(2E/m₁),

v₂ = ħk₂/m₂ = √(2(E − V₀)/m₂).

With a wave coming from the left only,

ψ = exp(ik₁x) + r exp(−ik₁x) for x < 0,

ψ = t exp(ik₂x) for x > 0.

Continuity of ψ gives 1 + r = t. The derivative condition gives (k₁/m₁)(1 − r) = (k₂/m₂)t, or, after multiplication by ħ,

v₁(1 − r) = v₂t.

Insert t = 1 + r and collect the terms in r:

v₁ − v₂ = r(v₁ + v₂),

r = (v₁ − v₂)/(v₁ + v₂),

t = 1 + r = 2v₁/(v₁ + v₂).

The incident current is v₁, the reflected current has magnitude v₁r², and the transmitted current is v₂t². The reflected and transmitted fractions are therefore

R = r² = (v₁ − v₂)²/(v₁ + v₂)²,

T = (v₂/v₁)t² = 4v₁v₂/(v₁ + v₂)².

Their sum is 1, since (v₁ − v₂)² + 4v₁v₂ = (v₁ + v₂)². Exchanging v₁ and v₂ leaves T unchanged, so an electron of the same energy coming down the step from the right has the same transmission.

**The energy**

No reflection means v₁ = v₂. Squaring and dividing by 2,

E/m₁ = (E − V₀)/m₂.

Multiply by m₁m₂ and solve for E:

m₂E = m₁E − m₁V₀,

(m₁ − m₂)E = m₁V₀,

E* = m₁V₀/(m₁ − m₂).

The kinetic energy beyond the step is

E* − V₀ = [m₁V₀ − (m₁ − m₂)V₀]/(m₁ − m₂) = m₂V₀/(m₁ − m₂).

This is positive for m₂ < m₁, so the electron does travel above the step, as assumed.

**Why there is just one such energy**

Let q = v₂/v₁. From the velocities above,

q² = (m₁/m₂)(1 − V₀/E).

As E goes from V₀ to infinity, q² rises steadily from 0 to m₁/m₂. If m₂ < m₁ the upper limit exceeds 1, and q passes through 1 once. If m₂ ≥ m₁, q stays below 1 at every finite energy, and some reflection always remains. Below the step, v₂ becomes imaginary, v₂ = iu with u real, so |r| = |v₁ − iu|/|v₁ + iu| = 1 and reflection is total.

Two limits help to place E*. When m₂ is much smaller than m₁, E* lies just above V₀: a very light electron needs little kinetic energy to reach the required velocity. When m₂ approaches m₁ from below, E* goes to infinity, because the mass difference can then offset only a small relative loss of kinetic energy.

**Your numbers**

E* = 0.080 × 0.15 eV/(0.080 − 0.045) = 0.343 eV,

E* − V₀ = 0.193 eV.

With ħ²/(2m₀) = 0.0381 eV nm², the wave number on the left is

k₁ = √(0.080 × 0.3429/0.0381) nm⁻¹ = 0.85 nm⁻¹.

Equal velocities imply k₂/k₁ = m₂/m₁ = 0.5625, so k₂ = 0.48 nm⁻¹. The wavelength changes from about 7.4 to 13 nm, and yet nothing is reflected. The common velocity in this parabolic model is 1.23 × 10⁸ cm/s.

As a check that does not use the matching conditions, the Hamiltonian above can be put on a grid of spacing 0.01 nm and its reflection minimised over energy. The minimum comes out at 0.3429 eV, in agreement with the formula.

**What your first attempt does to the current**

With continuous dψ/dx you would get r = (k₁ − k₂)/(k₁ + k₂). At E* this is

r = (0.8485 − 0.4773)/(0.8485 + 0.4773) = 0.28.

Then R = 0.078. Since v₂ = v₁ at this energy, T = t² = 1.28² = 1.64, and R + T = 1.72. More current leaves the interface than arrives. The fault is therefore one of principle: that condition does not conserve current when the mass changes.

**How sharp is the maximum?**

It is very broad. Solving r = (1 − q)/(1 + q) for the velocity ratio gives q = (1 − r)/(1 + r), and solving the expression for q² for the energy gives

E = V₀/(1 − q²m₂/m₁).

For R = 0.01, r = ±0.1, so q = 0.9/1.1 = 0.818 or q = 1.1/0.9 = 1.222. The corresponding energies are 0.241 and 0.939 eV, and T is at least 0.99 between them. The upper end is a property of the parabolic model only; as shown below, other valleys enter before that.

On the low side the change is faster. T is 0.75 at 0.16 eV, 0.96 at 0.20 eV and 0.993 at 0.25 eV. At high energy V₀ ceases to matter and q tends to s = √(m₁/m₂) = 1.333, which gives

T → 4s/(1 + s)² = 0.980.

So in the parabolic model T rises from zero at the step edge, reaches 1 at E*, and then falls slowly towards 0.980. The reflection remaining in that limit comes from the change of mass alone. The fall to 0.980 should not be expected in the real material: in the two-band model used below, T stays above 0.99 beyond the peak.

If you exchange the two masses and keep the step upward, q stays below √(0.045/0.080) = 0.75. Then R stays above (0.25/1.75)² = 0.020, and the perfect point is gone.

**Does the interface have to be abrupt?**

No, provided that the change of mass stays proportional to the change of band edge all the way across the interface. Let s(x) now denote a composition variable that goes from 0 to 1 across the interface, and suppose

V(x) = V₀s(x),  m(x) = m₁ − (m₁ − m₂)s(x).

At E = E*, the local kinetic energy is

E* − V(x) = V₀[m₁ − (m₁ − m₂)s(x)]/(m₁ − m₂) = m(x)V₀/(m₁ − m₂).

Define c² = 2V₀/(m₁ − m₂). The kinetic energy is then m(x)c²/2, so the local velocity is c everywhere. Try a wave with local wave number k(x) = m(x)c/ħ:

ψ = exp(i∫k dx),

(1/m)ψ′ = i(c/ħ)ψ,

d/dx[(1/m)ψ′] = i(c/ħ) · i(mc/ħ)ψ = −(mc²/ħ²)ψ.

The wave equation demands −(2/ħ²)(E* − V)ψ, which is the same thing. The forward wave is thus an exact solution with no reflected part, whatever the shape of s(x).

If the two changes do not coincide, this argument fails. With the potential spread linearly over 1 nm and the mass still abrupt at the centre, the grid calculation gives R = 1.0 × 10⁻⁴ at the fixed energy E*. That is no longer zero, but it is small for this narrow, centred ramp. R at E* grows to 1.4 × 10⁻³ for a width of 2 nm, 1.3 × 10⁻² for 4 nm and 2.8 × 10⁻² for 8 nm. It is 7.6 × 10⁻³ if a 1 nm ramp lies entirely to the left of the mass step.

**Oblique incidence**

The restriction to normal incidence is needed, because the energy of perfect transmission depends on the angle. Suppose the electron also has momentum ħk_y along the interface. This is conserved, but its energy is not the same on the two sides. If it is e on the left, with e = ħ²k_y²/(2m₁), it is e m₁/m₂ on the right. The energies left for motion along x are E − e and E − V₀ − e m₁/m₂. Equal velocities along x require

m₂(E − e) = m₁(E − V₀ − e m₁/m₂).

Collecting terms,

(m₁ − m₂)E = m₁V₀ + e(m₁² − m₂²)/m₂,

E = E* + e(m₁ + m₂)/m₂.

For e = kT = 25.9 meV at 300 K, the shift is 25.9 × 0.125/0.045 = 72 meV, and the perfect point moves to 0.415 eV. A thermal beam with many angles therefore has no common energy of perfect transmission.

**Where such a step occurs, and what the model leaves out**

Your parameters are rough values for an electron going from InP into GaAsSb lattice-matched to it. This is the direction of electron injection from an InP emitter into a GaAsSb base in a bipolar transistor. The band alignment is of type II: the conduction-band edge of GaAsSb lies above that of InP although its gap is smaller. The model's main simplifications have the following sizes.

*Masses.* The position of E* is sensitive to them. With m₂ = 0.050 m₀ instead of 0.045 m₀, and everything else fixed, E* becomes 0.400 eV. The transmission is much less sensitive. At the old energy, where 1 − V₀/E = 0.5625, the new mass gives q² = (0.080/0.050) × 0.5625 = 0.90. Then q = 0.949 and R is about 0.0007.

*Nonparabolicity.* In a two-band model, with G the gap and K the kinetic energy on a given side, the mass in the matching condition becomes m(1 + K/G). The condition v₁ = v₂ is replaced by equality of K divided by this mass:

m₂E[1 + (E − V₀)/G₂] = m₁(E − V₀)(1 + E/G₁).

The terms containing E(E − V₀) have coefficients m₂/G₂ and m₁/G₁. If these are equal, they cancel and E* is unchanged. With rough gaps of 1.35 eV for InP and 0.75 eV for GaAsSb, m₁/G₁ = 0.0593 m₀/eV and m₂/G₂ = 0.0600 m₀/eV, almost equal. The peak moves by only 1.4 meV, to 0.344 eV. This small shift is due to the near cancellation; the mass corrections themselves are about 25 percent on each side (0.343/1.35 and 0.193/0.75). The shift is therefore sensitive to the rough gaps: with 0.70 or 0.80 eV for GaAsSb it would be about +10 or −5 meV. It also depends on how the interband coupling P is ordered at the interface. With the symmetric form (Pk + kP)/2, the shifts for 0.70, 0.75 and 0.80 eV become about −31, −5 and +25 meV, so only the size of the shift, up to a few tens of meV, is reliable.

*Other valleys.* The L valleys of GaAsSb lie roughly 0.25 eV above its band edge, so an electron at E* is only about 0.06 eV below them. This margin is no larger than its uncertainty: a separation of 0.215 eV would leave 0.02 eV, and with m₂ = 0.050 m₀ the kinetic energy at E* is 0.25 eV and the margin is gone. In InP, with a rough separation of 0.60 eV, the margin is about 0.26 eV. For the oblique case above, the energy in GaAsSb is 0.415 − 0.15 = 0.265 eV, already slightly above the rough L edge. A single-valley result there should be read with caution.

*Fields and scattering.* Real junctions are not flat. A field of 50 kV/cm, taken as an example, changes the potential by 5.9 meV over the length 1/k₁, which is 1.7 percent of E*. Beyond the step the wave is longer and the kinetic energy smaller: over 1/k₂ the change is about 10 meV, or 5 percent of E* − V₀. These ratios only compare the potential change with the kinetic energy near the interface; they are not a calculated shift of the peak. The field in an emitter depletion layer is often larger: donor densities of 3 × 10¹⁷ to 10¹⁸ cm⁻³ with 0.15 to 0.2 V of band bending give about 110 to 240 kV/cm at the interface. In the parabolic model with such a depletion layer on the left, and E* measured from the band edge at the interface, R is still about 10⁻⁴ or less. For a rough scattering time of 0.1 ps the electron covers 1.23 × 10⁸ cm/s × 0.1 ps, or about 120 nm, in the parabolic model. Nonparabolicity lowers the group velocity to about 0.91 × 10⁸ cm/s in the two-band model, and the distance to about 90 nm. Either way this is roughly eight or nine wavelengths, and treating the passage of the interface itself as coherent is then reasonable. A time of 0.1 ps, however, corresponds to a mobility eτ/m₂ of about 3900 cm²/Vs. In a heavily p-doped base the mobility can be far lower: 500 to 1000 cm²/Vs would mean 13 to 26 fs and 12 to 23 nm, only one to two wavelengths. The coherent picture is then marginal.

*Thermal energies.* Few electrons in a room-temperature supply reach E*. For a nondegenerate Boltzmann supply at normal incidence, the current arriving per unit energy is proportional to exp(−E/kT). Among the electrons able to pass the step, the fraction arriving above E* is

exp[−(E* − V₀)/kT] = 5.8 × 10⁻⁴ at 300 K.

Most arrive within 2kT of V₀, where v₂ is still less than 0.7v₁ and part of the current is reflected. The average of T over this supply, counting only energies above V₀, is 0.79. This holds for normal incidence only. If the supply also has thermal transverse momentum, its energy grows by the factor m₁/m₂ across the step. Then only a fraction m₂/m₁ = 0.56 of the current with x-energy above V₀ can enter at all, and the average of T over that current falls to 0.44. So in this model perfect transmission at 0.343 eV does not make the junction transparent to room-temperature electrons; it would matter for electrons supplied near that energy. At total energy E* their reflection stays small only at modest angles: R is 0.002 at 16° from the normal, 0.025 at 25° and 0.095 at 30°. Since k_y is conserved and k₂ < k₁, reflection is total beyond the critical angle given by sin θ = k₂/k₁ = 0.5625, about 34°.

The main values used here are collected in the numerical output below.

Computed values

```
InP mass m1 (rough input): 0.080 m0
GaAsSb mass m2 (rough input): 0.045 m0
Step height V0 (rough input): 0.150 eV
Gaps InP, GaAsSb (rough inputs): 1.35, 0.75 eV
Perfect-transmission energy E*: 0.3429 eV
Kinetic energy beyond step E*-V0: 0.1929 eV
Peak from lattice Hamiltonian: 0.3429 eV
Wave number k1 at E*: 0.8485 1/nm
Wave number k2 at E*: 0.4773 1/nm
Velocity left at E*: 1.228e+08 cm/s
Velocity right at E*: 1.228e+08 cm/s
T at E = 0.1600 eV: 0.7500 (lattice 0.7500)
T at E = 0.2000 eV: 0.9600 (lattice 0.9600)
T at E = 0.2500 eV: 0.9928 (lattice 0.9928)
T at E = 0.3429 eV: 1.0000 (lattice 1.0000)
T at E = 0.6000 eV: 0.9948 (lattice 0.9948)
T at E = 1.0000 eV: 0.9894 (lattice 0.9894)
High-energy limit of T: 0.9796
T >= 0.99 from 0.241 to 0.939 eV
Reversed masses, lower bound on R: 0.0204
Bare-derivative matching at E*, R: 0.0784
Bare-derivative matching at E*, T: 1.6384
Bare-derivative matching at E*, R+T: 1.7168
Two-band peak energy: 0.3443 eV
Two-band shift of peak: 1.42 meV
Temperature: 300 K; kT: 25.85 meV
Peak with transverse energy kT: 0.4147 eV
Shift by transverse energy kT: 71.8 meV
R at E*, V and m graded over 1 nm: 8.2e-12
R at E*, only V graded over 1 nm: 1.0e-04
Field: 50 kV/cm; drop over 1/k1: 5.89 meV
InP Gamma-L separation (rough input): 0.60 eV
GaAsSb Gamma-L separation (rough input): 0.25 eV
Margin below L in InP at E*: 0.257 eV
Margin below L in GaAsSb at E*: 0.057 eV
Scattering time (rough input): 0.1 ps
Path in that time at E*: 123 nm
E* if m2 is 0.050 m0: 0.4000 eV
Thermal flux average of T, normal incidence: 0.788
Boltzmann factor exp(-(E*-V0)/kT): 5.8e-04
```
